# Drag on a slow heavy ion in a degenerate electron gas: a numerical check

```python
"""
Result under test (atomic units, hbar = m_e = e = 1):
a slow heavy ion in a degenerate electron gas feels the drag
    F = n * kF * v * sigma_tr(kF)        (leading order in v/kF)
n: electron density, kF: Fermi momentum, v: ion speed,
sigma_tr(k): transport cross-section, the integral of (1-cos)|f|^2 over angle.
delta_l: absolute scattering phases; alpha: inverse screening length;
Z: bare ion charge. Example: nitrogen ion in an aluminium-like electron gas.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre

pi = np.pi
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10          # angstrom
TIME = const.physical_constants["atomic unit of time"][0] * 1e15  # fs
AMU = const.atomic_mass / const.m_e
KELVIN = const.k / const.e / HARTREE


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# ---------- scattering phases by Numerov integration on a log grid ----------
STEP = 0.004
R = np.exp(np.arange(np.log(1e-4), np.log(18.0), STEP))
L = np.arange(10)


def yukawa(r, Z, alpha):
    return -Z / r * np.exp(-alpha * r)


def hulthen(r, Z, alpha):
    return -Z * alpha / np.expm1(alpha * r)


def phases(k, Z, alpha, shape=yukawa):
    """Absolute phases (continuous, zero for zero potential), array [k, l]."""
    k = np.atleast_1d(np.asarray(k, float))
    radial = R[:, None]**2 * (2 * shape(R, Z, alpha)[:, None] - k[None, :]**2)
    g = (L + 0.5)**2 + radial[:, :, None]
    c = 1 - STEP**2 * g / 12
    w = np.empty_like(c)
    w[0] = 1 - Z * R[0] / (L + 1)
    w[1] = (R[1] / R[0])**(L + 0.5) * (1 - Z * R[1] / (L + 1))
    for i in range(1, len(R) - 1):
        w[i + 1] = ((12 - 10 * c[i]) * w[i] - c[i - 1] * w[i - 1]) / c[i + 1]
    nodes = np.sum((w[1:] < 0) != (w[:-1] < 0), axis=0)
    coarse = R[::-10][::-1]
    free = spherical_jn(L, coarse[:, None, None] * k[None, :, None]) < 0
    free_nodes = np.sum(free[1:] != free[:-1], axis=0)
    i1, i2 = -15, -1
    u1, u2 = np.sqrt(R[i1]) * w[i1], np.sqrt(R[i2]) * w[i2]
    x1, x2 = k[:, None] * R[i1], k[:, None] * R[i2]
    j1, j2 = x1 * spherical_jn(L, x1), x2 * spherical_jn(L, x2)
    y1, y2 = x1 * spherical_yn(L, x1), x2 * spherical_yn(L, x2)
    delta = np.arctan((u1 * j2 - u2 * j1) / (u1 * y2 - u2 * y1))
    free_angle = pi * free_nodes + np.mod(np.arctan2(j2, -y2), pi)
    return delta + pi * (nodes - np.floor((free_angle + delta) / pi))


def sigma_transport(k, delta):
    k = np.atleast_1d(k)
    nxt = np.concatenate([delta[:, 1:], np.zeros((len(delta), 1))], axis=1)
    return 4 * pi / k**2 * np.sum((L + 1) * np.sin(delta - nxt)**2, axis=1)


def friedel_charge(kF, Z, alpha, shape):
    return 2 / pi * np.sum((2 * L + 1) * phases(kF, Z, alpha, shape)[0])


def screened_ion(n, Z, shape=yukawa):
    """Screening from charge neutrality; returns kF, alpha, phases, sigma."""
    kF = (3 * pi**2 * n)**(1 / 3)
    alpha = brentq(lambda a: friedel_charge(kF, Z, a, shape) - Z,
                   0.6, 8.0, xtol=1e-8)
    d = phases(kF, Z, alpha, shape)
    return kF, alpha, d[0], sigma_transport(kF, d)[0]


# ---------- drag from the displaced Fermi sphere, no expansion in v ----------
def drag_displaced_sphere(sigma, kF, v):
    q, wq = gauss(0, kF, 300)
    mu, wm = gauss(-1, 1, 200)
    kz = q[:, None] * mu - v
    k = np.sqrt(q[:, None]**2 - 2 * q[:, None] * v * mu + v * v)
    return -2 / (2 * pi)**2 * (wq * q**2) @ (kz * k * sigma(k)) @ wm


# ---------- inputs of the example (rough round values) ----------
n_A = 0.18            # electrons per cubic angstrom
valence = 3           # electrons per aluminium atom
Z_ion, A_ion = 7, 14
Z_host, A_host = 13, 27
E_ion = 1000.0        # eV
T_host = 600.0        # K

n = n_A * BOHR**3
M = A_ion * AMU
v = np.sqrt(2 * E_ion / HARTREE / M)
kF, alpha, delta, sigma = screened_ion(n, Z_ion)
friction = n * kF * sigma
drag = friction * v
to_force = HARTREE / BOHR

# ---------- test: partial-wave formula against angular quadrature ----------
c, wc = gauss(-1, 1, 80)
amp = sum((2 * l + 1) * np.exp(1j * delta[l]) * np.sin(delta[l])
          * eval_legendre(l, c) for l in L) / kF
sigma_angle = 2 * pi * np.sum(wc * (1 - c) * abs(amp)**2)
assert abs(sigma_angle / sigma - 1) < 1e-8

# ---------- test: absolute phases against levels in a hard-walled sphere ----
box, h = 20.0, 0.004
rb = np.arange(1, round(box / h)) * h
bound = []
box_phase_error = []
for l in (0, 1):
    diag = 1 / h**2 + yukawa(rb, Z_ion, alpha) + l * (l + 1) / (2 * rb**2)
    levels = eigh_tridiagonal(diag, np.full(len(rb) - 1, -0.5 / h**2),
                              eigvals_only=True, select="i",
                              select_range=(0, 12))
    bound.append(int(np.sum(levels < 0)))
    index = int(np.argmin(abs(levels - kF**2 / 2)))
    kn = np.sqrt(2 * levels[index])
    free_angle = kn * box - (np.arctan(kn * box) if l == 1 else 0)
    from_box = (index + 1) * pi - free_angle
    box_phase_error.append(abs(from_box - phases(kn, Z_ion, alpha)[0, l]))
# tolerance: second-order finite differences at the Coulomb cusp
assert max(box_phase_error) < 0.01

# ---------- test: linear law for the real, energy-dependent sigma ----------
k_grid = np.linspace(0.6, 1.2, 41)
spline = CubicSpline(k_grid, sigma_transport(
    k_grid, phases(k_grid, Z_ion, alpha)))


def sigma_k(k):
    # the value held constant below k = 0.6 is immaterial: those momenta
    # are filled in every direction (this is tested separately below)
    return spline(np.clip(k, 0.6, 1.2))


v_small = 0.01 * kF
linear_ratio = drag_displaced_sphere(sigma_k, kF, v_small) / (
    friction * v_small)
assert abs(linear_ratio - 1) < 5e-3
speed_ratio = drag_displaced_sphere(sigma_k, kF, v) / drag
speed_coeff = (4 + 6 * kF * spline(kF, 1) / sigma
               + kF**2 * spline(kF, 2) / sigma) / 10


# ---------- test: quadratic correction and irrelevance of deep electrons ----
def smooth(k):
    return 1 / (1 + k**2)**2


def smooth_bump(k):
    return smooth(k) + 5 * np.exp(-(k / 0.25)**2)


e = 1e-3
d1 = (smooth(1 + e) - smooth(1 - e)) / (2 * e)
d2 = (smooth(1 + e) - 2 * smooth(1) + smooth(1 - e)) / e**2
coeff_formula = (4 + 6 * d1 / smooth(1) + d2 / smooth(1)) / 10
v_t = 0.05
F_smooth = drag_displaced_sphere(smooth, 1.0, v_t)
coeff_integral = (F_smooth / (v_t * smooth(1) / (3 * pi**2)) - 1) / v_t**2
assert abs(coeff_integral - coeff_formula) < 0.02
F_bump = drag_displaced_sphere(smooth_bump, 1.0, v_t)
assert abs(F_bump / F_smooth - 1) < 1e-3


# ---------- test: lab-frame golden rule with and without Pauli blocking -----
def born_sigma(k, Z, a):
    x, w = gauss(-1, 1, 200)
    Vq = 4 * pi * Z / (2 * k**2 * (1 - x) + a**2)
    return 2 * pi * np.sum(w * (1 - x) * (Vq / (2 * pi))**2)


def golden_rule(kF, a, v, blocked):
    """Energy-loss rate and collision rate for unit charge."""
    q, wq = gauss(0, 2 * kF + 2 * v, 600)
    mu, wm = gauss(-1, 1, 200)
    q = q[:, None]
    kz = v * mu - q / 2               # energy conservation fixes kz
    area = pi * np.maximum(0, kF**2 - kz**2)
    if blocked:                       # final state must be empty
        area = np.maximum(
            0, area - pi * np.maximum(0, kF**2 - (kz + q)**2))
    rate = (q**2 / (2 * pi)**2 * (4 * pi / (q**2 + a**2))**2
            * 2 * pi * 2 * area / (8 * pi**3 * q))
    return wq @ (rate * q * v * mu) @ wm, wq @ rate @ wm


v_g = 0.005
loss_blocked, hits_blocked = golden_rule(kF, 1.0, v_g, True)
loss_free, hits_free = golden_rule(kF, 1.0, v_g, False)
loss_formula = n * kF * v_g**2 * born_sigma(kF, 1, 1.0)
assert abs(loss_blocked / loss_formula - 1) < 5e-3
assert abs(loss_free / loss_blocked - 1) < 5e-3
assert hits_free > 5 * hits_blocked

# ---------- test: isotropic electrons exert no force on a lopsided target ---
# two unequal point scatterers on the z axis, multiple scattering included
kp, dist = 1.0, 1.3
zpos = np.array([0.0, dist])
t = 1 / (-1 / np.array([0.8, -1.7]) - 1j * kp)
G = np.exp(1j * kp * dist) / dist
system = np.array([[1, -G * t[1]], [-G * t[0], 1]])


def push(mu_in):
    """Momentum given to the target along z, per unit flux and momentum."""
    local = np.linalg.solve(system, np.exp(1j * kp * mu_in * zpos))
    f = np.exp(-1j * kp * np.outer(c, zpos)) @ (t * local)
    return 2 * pi * np.sum(wc * abs(f)**2 * (mu_in - c))


push_mean = 0.5 * sum(w * push(m) for m, w in zip(c, wc))
push_up, push_down = push(1.0), push(-1.0)
assert abs(push_mean) < 1e-10 * abs(push_up)
assert abs(push_up + push_down) > 1e-2 * abs(push_up)

# ---------- sizes of neglected effects ----------
T = T_host * KELVIN
EF = kF**2 / 2
chem = EF * (1 - pi**2 / 12 * (T / EF)**2)
x, wx = gauss(-30, 30, 300)
k_th = np.sqrt(2 * (chem + T * x))
thermal_ratio = np.sum(wx * k_th**4 * sigma_k(k_th)
                       / (4 * np.cosh(x / 2)**2)) / (kF**4 * sigma)


def other_drag(density, shape=yukawa):
    k2, a2, d2_, s2 = screened_ion(density, Z_ion, shape)
    return density * k2 * s2 * v * to_force


drag_hulthen = other_drag(n, hulthen)
drag_low, drag_high = other_drag(0.8 * n), other_drag(1.2 * n)
sigma_born = born_sigma(kF, Z_ion, alpha)
max_gain = 2 * v * (kF + v) * HARTREE


# nuclear stopping: classical scattering in the universal screened potential
def universal(s):
    return (0.1818 * np.exp(-3.2 * s) + 0.5099 * np.exp(-0.9423 * s)
            + 0.2802 * np.exp(-0.4028 * s) + 0.02817 * np.exp(-0.2016 * s))


def reduced_nuclear(eps):
    total = 0.0
    tt, wt = gauss(0, 1, 60)
    u = 1 - tt**2
    for b, wb in zip(*gauss(0, 25, 80)):
        s0 = brentq(lambda s: s * s - s * universal(s) / eps - b * b,
                    1e-9, b + 1 / eps + 1)
        D = 1 - u * universal(s0 / u) / (s0 * eps) - (b * u / s0)**2
        theta = pi - 2 * b / s0 * np.sum(wt * 2 * tt / np.sqrt(D))
        total += wb * 2 * eps * b * np.sin(theta / 2)**2
    return total


a_u = 0.8854 / (Z_ion**0.23 + Z_host**0.23)
eps = (a_u * E_ion / HARTREE * A_host
       / ((A_ion + A_host) * Z_ion * Z_host))
s_n = reduced_nuclear(eps)
s_fit = np.log(1 + 1.1383 * eps) / (
    2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * eps**0.5))
assert abs(s_n / s_fit - 1) < 0.10   # the published fit is approximate
nuclear = (n / valence * 4 * pi * a_u * Z_ion * Z_host
           * A_ion / (A_ion + A_host) * s_n * to_force)

# ---------- output ----------
print(f"electron density: {n_A:.2f} per A^3")
print(f"ion: charge {Z_ion}, mass {A_ion} u, energy {E_ion:.0f} eV")
print(f"Fermi momentum: {kF/BOHR:.4f} 1/A")
print(f"Fermi energy: {EF*HARTREE:.2f} eV")
print(f"Fermi speed: {kF*BOHR/TIME:.2f} A/fs")
print(f"ion speed: {v*BOHR/TIME:.4f} A/fs")
print(f"ion speed / Fermi speed: {v/kF:.4f}")
print(f"screening length 1/alpha: {BOHR/alpha:.4f} A")
print(f"cube root of volume per atom (density^-1/3): {(n_A/valence)**(-1/3):.2f} A")
print(f"bound levels in ion potential: s {bound[0]}, p {bound[1]}")
for l in range(5):
    print(f"phase l={l}: {delta[l]:.4f} rad")
print(f"Friedel charge: {2/pi*np.sum((2*L+1)*delta):.5f}")
print(f"transport cross-section: {sigma*BOHR**2:.4f} A^2")
print(f"same by angular quadrature: {sigma_angle*BOHR**2:.4f} A^2")
print(f"friction coefficient: {friction:.4f} atomic units")
print(f"electronic drag: {drag*to_force:.3f} eV/A")
print(f"electronic drag: {drag*to_force*10:.2f} eV/nm")
print(f"velocity damping time M/friction: {M/friction*TIME:.1f} fs")
print(f"largest box phase error: {max(box_phase_error):.5f} rad")
print(f"sphere integral/linear law, v=0.01 vF: {linear_ratio:.6f}")
print(f"test quadratic coeff, formula: {coeff_formula:.4f}")
print(f"test quadratic coeff, integral: {coeff_integral:.4f}")
print(f"deep-electron change of drag: {F_bump/F_smooth-1:.1e}")
print(f"golden rule/formula, blocked: {loss_blocked/loss_formula:.5f}")
print(f"golden rule/formula, unblocked: {loss_free/loss_formula:.5f}")
print(f"collisions unblocked/blocked: {hits_free/hits_blocked:.1f}")
print(f"lopsided target, push from below: {push_up:.4f} a0^2")
print(f"lopsided target, push from above: {push_down:.4f} a0^2")
print(f"lopsided target, mean push: {push_mean:.1e} a0^2")
print(f"finite-speed change, potential held fixed: {100*(speed_ratio-1):.3f} %")
print(f"quadratic estimate of it: {100*speed_coeff*(v/kF)**2:.3f} %")
print(f"thermal change at {T_host:.0f} K: {100*(thermal_ratio-1):.4f} %")
print(f"electron/ion mass ratio: {1/M:.2e}")
print(f"drag, Hulthen potential: {drag_hulthen:.3f} eV/A")
print(f"drag, density -20 %: {drag_low:.3f} eV/A")
print(f"drag, density +20 %: {drag_high:.3f} eV/A")
print(f"Born cross-section: {sigma_born*BOHR**2:.3f} A^2")
print(f"largest energy gain of a gas electron: {max_gain:.2f} eV")
print(f"reduced nuclear stopping: {s_n:.4f} (fit {s_fit:.4f})")
print(f"nuclear stopping: {nuclear:.2f} eV/A")
print(f"nuclear/electronic: {nuclear/(drag*to_force):.2f}")
print("all good")
```

Output:

```
electron density: 0.18 per A^3
ion: charge 7, mass 14 u, energy 1000 eV
Fermi momentum: 1.7468 1/A
Fermi energy: 11.62 eV
Fermi speed: 20.22 A/fs
ion speed: 1.1740 A/fs
ion speed / Fermi speed: 0.0581
screening length 1/alpha: 0.3103 A
cube root of volume per atom (density^-1/3): 2.55 A
bound levels in ion potential: s 2, p 0
phase l=0: 4.6254 rad
phase l=1: 1.9767 rad
phase l=2: 0.0704 rad
phase l=3: 0.0100 rad
phase l=4: 0.0016 rad
Friedel charge: 7.00000
transport cross-section: 8.3125 A^2
same by angular quadrature: 8.3125 A^2
friction coefficient: 0.7319 atomic units
electronic drag: 2.020 eV/A
electronic drag: 20.20 eV/nm
velocity damping time M/friction: 843.5 fs
largest box phase error: 0.00019 rad
sphere integral/linear law, v=0.01 vF: 0.999999
test quadratic coeff, formula: -0.4000
test quadratic coeff, integral: -0.3998
deep-electron change of drag: 2.7e-06
golden rule/formula, blocked: 0.99999
golden rule/formula, unblocked: 0.99999
collisions unblocked/blocked: 294.3
lopsided target, push from below: 13.5299 a0^2
lopsided target, push from above: -23.2794 a0^2
lopsided target, mean push: -5.2e-16 a0^2
finite-speed change, potential held fixed: 0.024 %
quadratic estimate of it: 0.024 %
thermal change at 600 K: 0.0006 %
electron/ion mass ratio: 3.92e-05
drag, Hulthen potential: 1.902 eV/A
drag, density -20 %: 1.660 eV/A
drag, density +20 %: 2.380 eV/A
Born cross-section: 27.980 A^2
largest energy gain of a gas electron: 2.86 eV
reduced nuclear stopping: 0.2966 (fit 0.2963)
nuclear stopping: 13.92 eV/A
nuclear/electronic: 6.89
all good
```
